# The H2+ ground state from two coupled continued fractions: verification in Python

```python
"""
Result under test: the clamped-nuclei ground state of H2+ follows from two
coupled continued fractions; at R = 2 bohr the total energy is -0.602634 hartree.
Hartree atomic units. Symbols:
  R      distance between the protons
  xi, eta  spheroidal coordinates (r1+r2)/R and (r1-r2)/R
  p      sqrt(-E R^2/2), with E the electronic energy
  A      separation constant;  sigma = R/p - 1
  X(xi)  = exp(-p xi) (xi+1)^sigma sum_n g_n ((xi-1)/(xi+1))^n
  Y(eta) = sum over even l of c_l P_l(eta)
Each three-term recurrence reads up*next + mid*current + low*previous = 0.
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import laguerre, legendre
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import roots_laguerre, roots_legendre

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def radial_terms(p, A, R, depth):
    sigma = R / p - 1
    head = A - p * p + 2 * p * sigma + sigma
    ns = range(depth + 1)
    up = [(n + 1) ** 2 for n in ns]
    mid = [head - 2 * n * n - (4 * p - 2 * sigma) * n for n in ns]
    low = [(n - 1 - sigma) ** 2 for n in ns]
    return up, mid, low


def angular_terms(p, A, l_max):
    ls = range(0, l_max + 1, 2)
    q = p * p
    up = [q * (l + 1) * (l + 2) / ((2 * l + 3) * (2 * l + 5)) for l in ls]
    mid = [q * (2 * l * l + 2 * l - 1) / ((2 * l - 1) * (2 * l + 3))
           - l * (l + 1) - A for l in ls]
    low = [q * l * (l - 1) / ((2 * l - 3) * (2 * l - 1)) for l in ls]
    return up, mid, low


def denominators(up, mid, low):
    """Continued fraction evaluated from its tail; entry 0 must vanish."""
    D = list(mid)
    for n in range(len(mid) - 2, -1, -1):
        D[n] = mid[n] - up[n] * low[n + 1] / D[n + 1]
    return D


def series_coefficients(terms):
    D = denominators(*terms)
    coefficients = [1.0]
    for n in range(1, len(D)):
        coefficients.append(-coefficients[-1] * terms[2][n] / D[n])
    return np.array(coefficients)


def angular_constant(p, l_max=24):
    return brentq(lambda A: denominators(*angular_terms(p, A, l_max))[0],
                  p * p / 3, p * p, xtol=1e-15, rtol=1e-14)


def radial_residual(p, R, depth=80, l_max=24):
    A = angular_constant(p, l_max)
    return denominators(*radial_terms(p, A, R, depth))[0]


def solve_p(R, depth=80, l_max=24):
    return brentq(radial_residual, R / 2, R, args=(R, depth, l_max),
                  xtol=1e-15, rtol=1e-14)


def total_energy(R, depth=80, l_max=24):
    return -2 * solve_p(R, depth, l_max) ** 2 / R ** 2 + 1 / R


def variational_energy(R, n_xi=20, l_top=12):
    """Total energy from a product basis, with no separation of variables."""
    a = 0.75 * R
    x, wx = roots_laguerre(50)
    eta, we = roots_legendre(30)
    xi = 1 + x / (2 * a)
    wx = wx / (2 * a)
    eye = np.eye(n_xi)
    f = laguerre.lagval(x, eye)
    df = 2 * a * (laguerre.lagval(x, laguerre.lagder(eye)) - f / 2)
    even = np.eye(l_top + 1)[:, ::2]
    h = legendre.legval(eta, even)
    dh = legendre.legval(eta, legendre.legder(even))

    def ix(u, weight):
        return (u * (wx * weight)) @ u.T

    def ie(u, weight):
        return (u * (we * weight)) @ u.T

    half = R / 2
    kinetic = half / 2 * (np.kron(ix(df, xi**2 - 1), ie(h, 1.0))
                          + np.kron(ix(f, 1.0), ie(dh, 1 - eta**2)))
    attraction = -half**2 * np.kron(ix(f, 2 * xi), ie(h, 1.0))
    overlap = half**3 * (np.kron(ix(f, xi**2), ie(h, 1.0))
                         - np.kron(ix(f, 1.0), ie(h, eta**2)))
    return eigh(kinetic + attraction, overlap, eigvals_only=True)[0] + 1 / R


# Solution at R = 2 bohr
R = 2.0
p = solve_p(R)
A = angular_constant(p)
sigma = R / p - 1
E_el = -2 * p * p / R**2
E_tot = E_el + 1 / R
g = series_coefficients(radial_terms(p, A, R, 80))
c = series_coefficients(angular_terms(p, A, 24))
legendre_c = np.zeros(25)
legendre_c[::2] = c
assert abs(radial_residual(p, R)) < 1e-11
assert abs(E_tot + 0.602634) < 5e-7  # value claimed in the topic


def X(xi):
    t = (xi - 1) / (xi + 1)
    return np.exp(-p * xi) * (xi + 1) ** sigma * np.polynomial.polynomial.polyval(t, g)


def Y(eta):
    return legendre.legval(eta, legendre_c)


# The product satisfies the Cartesian Schroedinger equation
def distances(point):
    x, y, z = point
    return np.sqrt(x*x + y*y + (z + R/2)**2), np.sqrt(x*x + y*y + (z - R/2)**2)


def psi(point):
    r1, r2 = distances(point)
    return X((r1 + r2) / R) * Y((r1 - r2) / R)


step = 0.01
local_errors = []
for point in ([0.7, 0.2, 0.3], [0.5, -0.9, 1.4], [1.5, 0.4, -2.0], [0.3, 0.8, 0.0]):
    point = np.array(point)
    laplacian = 0.0
    for axis in np.eye(3):
        s = step * axis
        laplacian += (-psi(point + 2*s) + 16*psi(point + s) - 30*psi(point)
                      + 16*psi(point - s) - psi(point - 2*s)) / (12 * step**2)
    r1, r2 = distances(point)
    local_errors.append(-laplacian / (2 * psi(point)) - 1/r1 - 1/r2 - E_el)
local_error = max(abs(e) for e in local_errors)
assert local_error < 1e-6  # fourth-order finite-difference error

# Nodeless factors identify the ground state
assert np.all(g > 0) and np.all(X(np.linspace(1, 15, 500)) > 0)
assert np.all(Y(np.linspace(-1, 1, 501)) > 0)

# No poles within the brackets and just one sign change
for R_test in (1.0, 2.0, 3.0):
    signs = []
    for p_test in np.linspace(R_test / 2, R_test, 41):
        A_test = angular_constant(p_test)
        D_rad = denominators(*radial_terms(p_test, A_test, R_test, 80))
        D_ang = denominators(*angular_terms(p_test, p_test**2 / 3, 24))
        assert max(D_rad[1:]) < 0 and max(D_ang[1:]) < 0
        signs.append(np.sign(D_rad[0]))
    assert signs[0] > 0 > signs[-1]
    assert np.count_nonzero(np.diff(signs)) == 1


# Slopes of the two separation-constant curves equal mean squares
def radial_constant(p_value):
    return brentq(lambda a: denominators(*radial_terms(p_value, a, R, 80))[0],
                  -5.0, p_value**2, xtol=1e-15, rtol=1e-14)


dq = 1e-4
p_plus, p_minus = np.sqrt(p*p + dq), np.sqrt(p*p - dq)
slope_ang = (angular_constant(p_plus) - angular_constant(p_minus)) / (2 * dq)
slope_rad = (radial_constant(p_plus) - radial_constant(p_minus)) / (2 * dq)
mean_eta2 = (quad(lambda s: s*s*Y(s)**2, -1, 1, epsabs=1e-13)[0]
             / quad(lambda s: Y(s)**2, -1, 1, epsabs=1e-13)[0])
mean_xi2 = (quad(lambda s: s*s*X(s)**2, 1, 20, epsabs=1e-13, limit=200)[0]
            / quad(lambda s: X(s)**2, 1, 20, epsabs=1e-13, limit=200)[0])
assert abs(slope_ang - mean_eta2) < 1e-6
assert abs(slope_rad - mean_xi2) < 1e-6

# Asymptotic ratios: decaying solution from the tail, growing one forward
n1, n2 = 10000, 40000
terms = radial_terms(p, A, R, 60000)
D = denominators(*terms)
decay = [np.sqrt(n) * (1 + terms[2][n] / D[n]) for n in (n1, n2)]
decay_limit = 2 * decay[1] - decay[0]  # removes the 1/sqrt(n) correction
p_off = 1.01 * p
up, mid, low = radial_terms(p_off, angular_constant(p_off), R, n2)
ratio = -mid[0] / up[0]
growth = {}
for n in range(1, n2):
    ratio = -(mid[n] + low[n] / ratio) / up[n]
    if n + 1 in (n1, n2):
        growth[n + 1] = np.sqrt(n + 1) * (ratio - 1)
growth_limit = 2 * growth[n2] - growth[n1]
assert abs(decay_limit - 2 * np.sqrt(p)) < 1e-2
assert abs(growth_limit - 2 * np.sqrt(p_off)) < 1e-2

# Forward recursion at the converged root loses the decaying solution
up, mid, low = radial_terms(p, A, R, 150)
g_tail = series_coefficients((up, mid, low))
g_forward = [1.0, -mid[0] / up[0]]
for n in range(1, 60):
    g_forward.append(-(mid[n] * g_forward[n] + low[n] * g_forward[n - 1]) / up[n])
assert abs(g_forward[60]) > 1e6 * abs(g_tail[60])

# Truncation law exp(-8 sqrt(p N)) in high precision
mp.mp.dps = 130


def precise_fraction(depth):
    return denominators(*radial_terms(mp.mpf(p), mp.mpf(A), mp.mpf(2), depth))[0]


limit = precise_fraction(900)
log_drop = float(mp.log(abs((precise_fraction(400) - limit)
                            / (precise_fraction(100) - limit))))
log_law = -8 * np.sqrt(p) * (np.sqrt(400) - np.sqrt(100))
assert abs(log_drop / log_law - 1) < 0.03  # finite-N corrections remain

# Potential curve against the nonseparated diagonalization
curve = []
for R_value in (1.0, 1.5, 2.0, 2.5, 3.0):
    exact, variational = total_energy(R_value), variational_energy(R_value)
    assert abs(exact - variational) < 1e-10
    curve.append((R_value, exact, variational - exact))

best = minimize_scalar(total_energy, bounds=(1.5, 2.5), method="bounded",
                       options={"xatol": 1e-8})
R_eq, E_eq = best.x, best.fun
var_slope = (variational_energy(R_eq + 1e-3) - variational_energy(R_eq - 1e-3)) / 2e-3
assert abs(var_slope) < 1e-6
depth_well = -0.5 - E_eq  # separated limit: hydrogen 1s energy is -1/2

print("H2+ ground state, clamped nuclei, R = %.1f bohr" % R)
print("Trial p, A(p), radial residual D_0 (dimensionless):")
for p_trial in (1.0, 1.2, 1.4, 1.5, 1.6, 2.0):
    print("  %.1f  %.6f  %+.6f" % (p_trial, angular_constant(p_trial),
                                   radial_residual(p_trial, R)))
print("Converged p = %.10f" % p)
print("Converged A = %.10f" % A)
print("sigma = %.10f" % sigma)
print("Electronic energy = %.12f hartree" % E_el)
print("Nuclear repulsion = %.6f hartree" % (1 / R))
print("Total energy = %.12f hartree = %.6f eV" % (E_tot, E_tot * HARTREE_EV))
print("g_1, g_2, g_3 (g_0 = 1): %.8f %.8f %.8f" % tuple(g[1:4]))
print("c_2, c_4, c_6 (c_0 = 1): %.8f %.3e %.3e" % tuple(c[1:4]))
print("Largest local-energy error = %.1e hartree" % local_error)
print("Slope dA/d(p^2), angular: %.7f; mean eta^2: %.7f" % (slope_ang, mean_eta2))
print("Slope dA/d(p^2), radial: %.7f; mean xi^2: %.7f" % (slope_rad, mean_xi2))
print("Decay limit %.5f; 2 sqrt(p) = %.5f" % (decay_limit, 2 * np.sqrt(p)))
print("Growth limit at 1.01 p: %.5f; 2 sqrt(1.01 p) = %.5f"
      % (growth_limit, 2 * np.sqrt(p_off)))
print("g_60 from tail %.2e; by forward recursion %.2e" % (g_tail[60], g_forward[60]))
print("Log error change, N = 100 to 400: %.3f; law %.3f" % (log_drop, log_law))
print("Radial truncation N, energy error (hartree), l_max = 24:")
for N in (1, 2, 3, 4, 6):
    print("  %d  %+.2e" % (N, total_energy(R, depth=N) - E_tot))
print("Angular truncation l_max, energy error (hartree), N = 80:")
for l_max in (2, 4, 6):
    print("  %d  %+.2e" % (l_max, total_energy(R, l_max=l_max) - E_tot))
print("R (bohr), total energy (hartree), variational minus this (hartree):")
for row in curve:
    print("  %.1f  %.10f  %+.1e" % row)
print("Equilibrium distance = %.5f bohr" % R_eq)
print("Energy at equilibrium = %.9f hartree" % E_eq)
print("Well depth = %.7f hartree = %.5f eV" % (depth_well, depth_well * HARTREE_EV))
print("checks complete")
```

Printed output:

```
H2+ ground state, clamped nuclei, R = 2.0 bohr
Trial p, A(p), radial residual D_0 (dimensionless):
  1.0  0.348602  +2.954150
  1.2  0.512051  +1.447287
  1.4  0.713515  +0.411329
  1.5  0.829865  -0.071625
  1.6  0.957457  -0.545047
  2.0  1.594493  -2.405507
Converged p = 1.4850146225
Converged A = 0.8117295846
sigma = 0.3467880853
Electronic energy = -1.102634214495 hartree
Nuclear repulsion = 0.500000 hartree
Total energy = -0.602634214495 hartree = -16.398512 eV
g_1, g_2, g_3 (g_0 = 1): 0.01678000 0.00040390 0.00003514
c_2, c_4, c_6 (c_0 = 1): 0.26064891 1.001e-02 1.604e-04
Largest local-energy error = 4.7e-09 hartree
Slope dA/d(p^2), angular: 0.4046587; mean eta^2: 0.4046587
Slope dA/d(p^2), radial: 2.0126420; mean xi^2: 2.0126420
Decay limit 2.43733; 2 sqrt(p) = 2.43722
Growth limit at 1.01 p: 2.44949; 2 sqrt(1.01 p) = 2.44938
g_60 from tail 1.23e-20; by forward recursion -1.46e-05
Log error change, N = 100 to 400: -97.233; law -97.489
Radial truncation N, energy error (hartree), l_max = 24:
  1  +6.90e-05
  2  +2.96e-06
  3  +2.14e-07
  4  +2.13e-08
  6  +3.93e-10
Angular truncation l_max, energy error (hartree), N = 80:
  2  +6.70e-05
  4  +2.53e-08
  6  +2.60e-12
R (bohr), total energy (hartree), variational minus this (hartree):
  1.0  -0.4517863134  +2.6e-13
  1.5  -0.5823232055  -1.7e-14
  2.0  -0.6026342145  -9.1e-15
  2.5  -0.5938235110  +3.9e-15
  3.0  -0.5775628640  +3.8e-15
Equilibrium distance = 1.99719 bohr
Energy at equilibrium = -0.602634619 hartree
Well depth = 0.1026346 hartree = 2.79283 eV
checks complete
```
